## Carrier attenuation and the saturation of trapped holes

Trapped holes in an irradiated oxide saturate when hole capture is balanced by electron capture at the filled traps. The usual formula for this balance assumes that each carrier separated in the oxide reaches its electrode, so that traps sample the carrier streams without weakening them. This section finds where that assumption enters, derives the first correction when it is dropped, and evaluates it for a p-channel dosimeter transistor irradiated under negative gate bias.

### Premises and the uncorrected result

The oxide extends from the silicon at $x=0$ to the gate at $x=t$. A dose $D$ creates $g_0D$ electron–hole pairs per unit volume, uniformly, and a fraction $f_y$ escapes initial recombination. The following premises are kept throughout:

- Neutral hole traps have uniform density $N_T$. Each holds at most one hole, and $p(x,D)$ is the density of filled traps.
- An empty trap captures holes with cross section $s_p$. A filled trap captures electrons with cross section $s_n$ and becomes empty.
- $f_y$, $s_p$ and $s_n$ do not depend on position or dose.
- Carriers move by drift, the electrodes inject none, and the free carriers stored in the oxide are neglected in the balance.

Under negative gate bias, holes drift towards the gate and electrons towards the silicon. Let $j_p$ and $j_n$ be the numbers of holes and electrons crossing unit area at $x$, per unit dose, each counted positive along its own drift direction. The trap balance is

$$
\frac{\partial p}{\partial D}=s_p\,j_p\,(N_T-p)-s_n\,j_n\,p .
$$

The assumption enters in the next step. If no carrier is lost on its way, the holes crossing $x$ are those generated between the silicon and $x$, and the electrons are those generated between $x$ and the gate:

$$
j_p=g_0f_y\,x,\qquad j_n=g_0f_y\,(t-x).
$$

The balance is then a linear equation in $p$ at each $x$. With $p=0$ at $D=0$ its solution is

$$
p_0(x,D)=N_T\,\frac{s_px}{s_px+s_n(t-x)}\left\{1-e^{-g_0f_yD\,[s_px+s_n(t-x)]}\right\}.
$$

For positive bias the two streams exchange directions, and $x$ and $t-x$ exchange places in this formula. At low dose a thin slice of width $dx$ captures the fraction $s_pN_T\,dx$ of the holes crossing it, which is the cross section times the areal trap density of the slice. At high dose the filled fraction stays below one for $x<t$, because electrons still pass there and empty traps.

These two statements show the inconsistency. Captured holes are missing from the stream further on, and so are the electrons that empty traps.

### Equations with attenuation

Introduce the dimensionless quantities

$$
\xi=\frac xt,\quad F=\frac p{N_T},\quad \rho=\frac{s_n}{s_p},\quad a=s_pN_Tt,\quad \theta=s_p\,g_0f_y\,t\,D,
$$

and the scaled streams $u=j_p/(g_0f_yt)$ and $v=j_n/(g_0f_yt)$. The parameter $a$ is the hole capture probability per unit path in empty traps, multiplied by the oxide thickness. Carrier conservation with capture included gives

$$
\frac{\partial u}{\partial\xi}=1-a\,u(1-F),\qquad
-\frac{\partial v}{\partial\xi}=1-a\rho\,vF,\qquad
\frac{\partial F}{\partial\theta}=u(1-F)-\rho vF,
$$

with $u=0$ at $\xi=0$ and $v=0$ at $\xi=1$. Setting $a=0$ in the first two equations returns $u=\xi$, $v=1-\xi$ and the uncorrected filling

$$
F_0=\frac{\xi}{B}\left(1-e^{-B\theta}\right),\qquad B(\xi)=\xi+\rho(1-\xi).
$$

The assumption is thus the zeroth order of an expansion in $a$ at fixed $\rho$.

### The first correction at any dose

Write $u=\xi+au_1$, $v=1-\xi+av_1$ and $F=F_0+aF_1$, and keep terms linear in $a$. The stream equations integrate to

$$
u_1=-\int_0^{\xi}\eta\,[1-F_0(\eta,\theta)]\,d\eta,\qquad
v_1=-\rho\int_{\xi}^{1}(1-\eta)\,F_0(\eta,\theta)\,d\eta .
$$

Both are negative for $0<\xi<1$ and $\theta>0$: each stream is weakened by the traps it has already passed. The trap balance at the same order is

$$
\frac{\partial F_1}{\partial\theta}+B\,F_1=(1-F_0)\,u_1-\rho F_0\,v_1 ,
$$

and, since $F_1=0$ at $\theta=0$,

$$
F_1(\xi,\theta)=\int_0^{\theta}e^{-B(\theta-\theta')}\Big[(1-F_0)\,u_1-\rho F_0v_1\Big]_{\theta'}d\theta' .
$$

The two terms in the bracket have opposite signs. The loss of holes lowers the filling, and the loss of electrons raises it. Their relative weight changes with dose, as the two limits show.

**Low dose.** With nearly all traps empty, $F_0\to0$, and the hole stream is weakened while the electron stream is not. Then $u_1=-\xi^2/2$ and

$$
F\simeq\theta\,\xi\left(1-\frac{a\xi}{2}\right).
$$

The same limit can be solved without expanding in $a$. The hole stream is $u=(1-e^{-a\xi})/a$, whose expansion gives the factor above.

**Saturation.** As $\theta\to\infty$, $F_0\to\xi/B$ and $1-F_0\to\rho(1-\xi)/B$. Both stream integrals then contain the same function,

$$
h(\xi)=\frac{\xi(1-\xi)}{B(\xi)},\qquad H(\xi)=\int_0^{\xi}h(\eta)\,d\eta ,
$$

so that $u_1=-\rho H(\xi)$ and $v_1=-\rho[H(1)-H(\xi)]$. The exponential kernel integrates to $1/B$, and the correction becomes

$$
\boxed{\,F_1(\xi,\infty)=\frac{\rho^2}{B^2}\,\big[\xi H(1)-H(\xi)\big]\,}
$$

For $\rho\neq1$, using $B$ as integration variable gives

$$
H(\xi)=\frac{(1+\rho)(B-\rho)-\tfrac12(B^2-\rho^2)-\rho\ln(B/\rho)}{(1-\rho)^3},
\qquad
H(1)=\frac{\tfrac12(1-\rho^2)+\rho\ln\rho}{(1-\rho)^3}.
$$

For $\rho=1$, $h=\xi(1-\xi)$ and $H(1)=1/6$.

The sign follows from the shape of $h$, which is concave and vanishes at both ends. The slope of $\xi H(1)-H(\xi)$ is $H(1)-h(\xi)$. It is positive near each electrode and negative between, because $H(1)$ is the mean of $h$. Since $\xi H(1)-H(\xi)$ vanishes at both ends, it is positive on the silicon side, crosses zero once, and is negative on the gate side. Close to the silicon,

$$
\frac{aF_1}{F_0}\to a\rho H(1)=s_nN_Tt\,H(1)\qquad(\xi\to0).
$$

There the holes come from the short distance between the silicon and the trap and have lost little. The electrons come from almost the whole oxide and have lost, to first order in $a$, the fraction $a\rho H(1)$. Fewer electrons arrive to empty the traps, so more traps stay filled.

### The dosimeter oxide

The oxide is 400 nm thick, and the gate is 40 V negative with respect to the silicon, counted across the oxide. The trap data are assumed parameters of a model oxide: $N_T$ = 2 × 10¹⁶ cm$^{-3}$, $s_p$ = 2 × 10⁻¹³ cm$^2$ and $s_n$ = 6 × 10⁻¹³ cm$^2$. The relative permittivity, 3.9, is also assumed. These values give $\rho$ = 3.00, $a$ = 0.160 and $a\rho$ = 0.480.

The drift directions must survive the charging. For a filling between zero and $N_T$, Gauss's law and a fixed oxide voltage keep the local field within $qN_Tt/(2\varepsilon)$ of its mean, where $\varepsilon$ is the oxide permittivity. Multiplied by $t$, this bound is 7.42 V. It is smaller than the applied voltage, so the field keeps its sign throughout the oxide.

At saturation the filled fraction and its correction are:

| $x$ (nm) | $F_0$ | $aF_1$ | $aF_1/F_0$ (%) |
|---:|---:|---:|---:|
| 20 | 0.0172 | 6.83 × 10⁻⁴ | 3.96 |
| 100 | 0.100 | 0.00282 | 2.82 |
| 200 | 0.250 | 0.00308 | 1.23 |
| 300 | 0.500 | −0.00139 | −0.279 |
| 380 | 0.864 | −0.00389 | −0.450 |

The correction changes sign at $x$ = 279 nm. Its relative value at the silicon is $a\rho H(1)$ = 4.22 %.

The dose dependence needs the generation rate. Take the assumed value $g_0f_y$ = 5 × 10¹⁴ cm$^{-3}$ Gy$^{-1}$, where 1 Gy = 1 J/kg. At $x$ = 100 nm the general integral gives:

| $D$ (Gy) | $\theta$ | $F_0$ | $aF_1$ |
|---:|---:|---:|---:|
| 50 | 0.200 | 0.0393 | −6.71 × 10⁻⁴ |
| 500 | 2.00 | 0.0993 | 0.00231 |
| 2000 | 8.00 | 0.100 | 0.00282 |

The correction is negative at the first dose and positive at the other two. Hole loss dominates early, when most traps are empty. Electron loss dominates later, when filled traps along the electron path have accumulated.

### Effect on the threshold voltage

A trapped hole at $x$ acts on the threshold in proportion to its distance from the gate. With interface traps left out, the shift due to trapped holes is

$$
\Delta V_T=-\frac{qN_Tt^2}{\varepsilon}\int_0^1(1-\xi)\,F\,d\xi .
$$

At low dose the uncorrected integral is $\theta\int_0^1(1-\xi)\xi\,d\xi=\theta/6$. The correction is $-a\theta\int_0^1(1-\xi)\xi^2/2\,d\xi=-a\theta/24$. The initial sensitivity $|d\Delta V_T/dD|$ is therefore multiplied by $1-a/4$, a reduction of 4.00 % in the model.

At saturation $(1-\xi)F_0=h(\xi)$, so the uncorrected shift is

$$
\Delta V_{T,0}=-\frac{qN_Tt^2}{\varepsilon}\,H(1),
$$

which equals −1.31 V. The relative correction is $aM_1/H(1)$ with $M_1=\int_0^1(1-\xi)F_1(\xi,\infty)\,d\xi$. Here it is 0.993 %, which makes the shift larger in magnitude by 13.0 mV. This relative change is smaller than that of the initial sensitivity.

### Check against the unexpanded saturated state

The saturated equations can also be solved without expanding in $a$. When $\partial F/\partial\theta=0$, holes and electrons are captured at equal rates. The stream equations then give $\partial(u+v)/\partial\xi=0$, so $w=u+v$ is constant. Let $y=u/w$ be the hole share of the total stream. The trap balance gives $F=y/[y+\rho(1-y)]$, and the hole equation becomes

$$
\frac{dy}{d\xi}=\frac1w-a\rho\,h(y),\qquad y(0)=0,\quad y(1)=1 .
$$

With $m=a\rho w$, separation of variables yields

$$
\frac1w=\int_0^1\frac{dy}{1-m\,h(y)},\qquad
\xi=w\int_0^{y}\frac{dy'}{1-m\,h(y')} .
$$

The first relation fixes $w$, and the second gives the position that belongs to each hole share. The denominators are positive here, because $h\le1/4$ for $\rho\ge1$ and $m<a\rho<1$.

For $y=1/10$ the position is $x$ = 38.7 nm. The filled fraction there is 0.035714 from the unexpanded solution, 0.034431 without attenuation and 0.035708 with the first correction. The error left at this position is less than a tenth of the change that attenuation produces.

### Problem

Let $s_n=s_p$. Find the saturated correction and the relative change of the saturated threshold shift.

**Solution.** With $\rho=1$, $B=1$ and $H(\xi)=\xi^2/2-\xi^3/3$. The boxed result becomes

$$
F_1(\xi,\infty)=\frac{\xi(1-\xi)(1-2\xi)}{6},
$$

which changes sign at the middle of the oxide. Its moment is $M_1=\int_0^1(1-\xi)F_1\,d\xi=1/360$. Division by $H(1)=1/6$ gives a relative change of $a/60$, against $-a/4$ for the initial sensitivity.